# Piezoelectric Phonon Scattering in a Threefold Monolayer: The Constant-Rate Limit: a numerical check

```python
"""Piezoelectric acoustic-phonon scattering in a threefold monolayer.

Result under test (Hartree atomic units):
  electron-phonon energy = D*q*A(theta)*U in magnitude, D = 2*pi*e11/kappa,
  A = cos(3 theta) for LA and -sin(3 theta) for TA phonons, and
  1/tau = m*D^2*kT/(2*rho) * (1/cL^2 + 1/cT^2), independent of energy.
Symbols: q phonon wavevector, theta its angle from the mirror axis x,
U displacement amplitude, e11 piezoelectric constant (charge/length),
kappa dielectric constant of the surroundings, m band mass, rho mass per
area, cL and cT sound speeds, r0 = 2*pi*(sheet polarizability).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

# ---------- units and rough model parameters ----------
bohr = sc.physical_constants["atomic unit of length"][0]
t_au = sc.physical_constants["atomic unit of time"][0]
v_au = sc.physical_constants["atomic unit of velocity"][0]
hartree_J = sc.physical_constants["Hartree energy"][0]
hartree_eV = hartree_J / sc.e
nm = 1e-9 / bohr
per_cm2 = (bohr * 100.0) ** 2

mass = 0.5
e11_SI, rho_SI, cL_SI, cT_SI = 3.0e-10, 3.0e-6, 6.5e3, 4.0e3
kappa, r0_nm, thickness_nm = 5.0, 4.0, 0.65
T_cold, T_room = 30.0, 300.0
D1_eV, optical_meV = 3.0, 50.0
state_degeneracy = 4

e11 = e11_SI * bohr / sc.e
rho = rho_SI * bohr**2 / sc.m_e
cL, cT = cL_SI / v_au, cT_SI / v_au
r0 = r0_nm * nm
D1 = D1_eV / hartree_eV
D = 2 * np.pi * e11 / kappa


def thermal(T):
    return sc.k * T / hartree_J


def closed_rate(kT):
    return mass * D**2 * kT / (2 * rho) * (1 / cL**2 + 1 / cT**2)


def mobility_cm2(rate):
    return sc.e * (t_au / rate) / (mass * sc.m_e) * 1e4


# SI form of the coupling energy must agree with the Hartree form
assert abs(D * hartree_eV / (e11_SI / (2 * sc.epsilon_0 * kappa)) - 1) < 1e-6

# ---------- symmetry: average random tensors over the point group ----------
rng = np.random.default_rng(4)


def rotation(a):
    return np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])


mirror = np.diag([1.0, -1.0])
group = [rotation(2 * np.pi * n / 3) @ s for n in range(3)
         for s in (np.eye(2), mirror)]
raw3 = rng.normal(size=(2, 2, 2))
raw3 = raw3 + raw3.transpose(0, 2, 1)


def average3(ops):
    return sum(np.einsum("ai,bj,ck,ijk->abc", g, g, g, raw3)
               for g in ops) / len(ops)


piezo = average3(group)
pattern = np.zeros((2, 2, 2))
pattern[0, 0, 0], pattern[0, 1, 1] = 1, -1
pattern[1, 0, 1] = pattern[1, 1, 0] = -1
assert abs(piezo[0, 0, 0]) > 1e-3
assert np.allclose(piezo, piezo[0, 0, 0] * pattern, atol=1e-12)
with_inversion = group + [-g for g in group]
assert np.allclose(average3(with_inversion), 0, atol=1e-12)

raw4 = rng.normal(size=(2, 2, 2, 2))
raw4 = raw4 + raw4.transpose(1, 0, 2, 3)
raw4 = raw4 + raw4.transpose(0, 1, 3, 2)
raw4 = raw4 + raw4.transpose(2, 3, 0, 1)
elastic = sum(np.einsum("ai,bj,ck,dl,ijkl->abcd", g, g, g, g, raw4)
              for g in group) / len(group)
stiffness = []
for angle in (0.0, 0.37, 1.1):
    n_hat = np.array([np.cos(angle), np.sin(angle)])
    t_hat = np.array([-np.sin(angle), np.cos(angle)])
    wave = np.einsum("ijkl,j,l->ik", elastic, n_hat, n_hat)
    assert abs(t_hat @ wave @ n_hat) < 1e-12
    stiffness.append([n_hat @ wave @ n_hat, t_hat @ wave @ t_hat])
assert np.allclose(stiffness, stiffness[0], atol=1e-12)

# ---------- microscopic lattice: charged masses and springs ----------
bond = 1 / np.sqrt(3)
cell_area = np.sqrt(3) / 2
bond_dirs = [rotation(2 * np.pi * n / 3) @ np.array([1.0, 0.0])
             for n in range(3)]
second = [rotation(np.pi / 6 + np.pi * n / 3) @ np.array([1.0, 0.0])
          for n in range(6)]
K1, K2, mA, mB, zA, zB = 1.0, 0.4, 1.0, 2.3, 1.0, -1.0
bond_stiffness = sum(np.outer(b, b) for b in bond_dirs)

# static route: relax the sublattice shift under a uniform strain u_xx = 1
strain = np.diag([1.0, 0.0])
force = sum(b * (b @ strain @ b) * bond for b in bond_dirs)
shift = -np.linalg.solve(bond_stiffness, force)
lattice_e11 = zB * shift[0] / cell_area


def lattice_potential(q, angle):
    """Potential per unit displacement of the LA and TA phonons."""
    n_hat = np.array([np.cos(angle), np.sin(angle)])
    t_hat = np.array([-np.sin(angle), np.cos(angle)])
    qv = q * n_hat
    same = K1 * bond_stiffness + K2 * sum(
        np.outer(s, s) * (1 - np.cos(qv @ s)) for s in second)
    cross = -K1 * sum(np.outer(b, b) * np.exp(1j * bond * (qv @ b))
                      for b in bond_dirs)
    dyn = np.block([[same / mA, cross / np.sqrt(mA * mB)],
                    [cross.conj().T / np.sqrt(mA * mB), same / mB]])
    vecs = np.linalg.eigh(dyn)[1][:, :2]
    uA, uB = vecs[:2] / np.sqrt(mA), vecs[2:] / np.sqrt(mB)
    centre = (mA * uA + mB * uB) / (mA + mB)
    charge = -1j * (zA * (qv @ uA) + zB * (qv @ uB)) / cell_area
    result = []
    for pol in (n_hat, t_hat):
        amplitude = pol @ centre
        j = np.argmax(abs(amplitude))
        result.append(2 * np.pi / q * charge[j] / amplitude[j])
    return np.array(result)


lattice_error, lattice_ratio = 0.0, []
q_small = 1e-3
for angle in (0.3, 0.9, 1.7):
    found = lattice_potential(q_small, angle)
    doubled = lattice_potential(2 * q_small, angle)
    expected = 2 * np.pi * lattice_e11 * q_small * np.array(
        [np.cos(3 * angle), -np.sin(3 * angle)])
    scale = 2 * np.pi * abs(lattice_e11) * q_small
    lattice_error = max(lattice_error, np.max(abs(found - expected)) / scale)
    lattice_ratio.extend(abs(doubled) / abs(found))
# residual terms are one order higher in q times the lattice constant
assert lattice_error < 5e-3
assert np.max(abs(np.array(lattice_ratio) - 2)) < 1e-2


# ---------- electrostatics of a polarizable sheet ----------
def slab_potential(q, t):
    """Mid-plane potential over 2*pi*sigma, for charge at the mid-plane."""
    eps_in_plane = kappa + 2 * r0 / t

    def slope(z, y):
        return [y[1], eps_in_plane / kappa * q**2 * y[0]]

    end = solve_ivp(slope, (t / 2, 0), [1.0, -q], rtol=1e-10,
                    atol=1e-13).y[:, -1]
    return end[0] / (-kappa * end[1])


kT_cold, kT_room = thermal(T_cold), thermal(T_room)
k_cold, k_room = np.sqrt(2 * mass * kT_cold), np.sqrt(2 * mass * kT_room)
for q in (0.3 * k_cold, k_cold, 2 * k_cold):
    assert abs(slab_potential(q, 0.001 * nm) * q * (kappa + r0 * q) - 1) < 1e-3
thickness_shift = (slab_potential(k_cold, thickness_nm * nm)
                   * k_cold * (kappa + r0 * k_cold) - 1)


# ---------- golden rule with Bose factors and phonon energies ----------
def golden_rate(energy, kT, branches, direction=0.2):
    """Sum over final states; energy conservation by a narrow Gaussian."""
    k = np.sqrt(2 * mass * energy)
    phi = (np.arange(720) + 0.5) * 2 * np.pi / 720
    total = 0.0
    for c, coupling in branches:
        window = 2.2 * c * (k + mass * c)
        width = window / 150
        grid = energy + window * ((np.arange(900) + 0.5) / 450 - 1)
        final = grid[grid > 0][:, None]
        k_final = np.sqrt(2 * mass * final)
        qx = k_final * np.cos(phi + direction) - k * np.cos(direction)
        qy = k_final * np.sin(phi + direction) - k * np.sin(direction)
        q = np.hypot(qx, qy)
        omega = c * q
        bose = 1 / np.expm1(omega / kT)
        strength = coupling(np.arctan2(qy, qx)) ** 2 * q / (2 * rho * c)
        absorb = np.exp(-0.5 * ((final - energy - omega) / width) ** 2)
        emit = np.exp(-0.5 * ((final - energy + omega) / width) ** 2)
        summed = np.sum(strength * (bose * absorb + (bose + 1) * emit))
        summed /= width * np.sqrt(2 * np.pi)
        total += mass / (2 * np.pi) * summed * (window / 450) * phi[0] * 2
    return total


piezo_branches = [(cL, lambda a: D * np.cos(3 * a)),
                  (cT, lambda a: -D * np.sin(3 * a))]
multiples = (0.5, 1.0, 2.0, 4.0)
ratios = {}
for T in (T_cold, T_room):
    kT = thermal(T)
    ratios[T] = np.array([golden_rate(x * kT, kT, piezo_branches)
                          for x in multiples]) / closed_rate(kT)
# remaining deviations are of order m*c^2/kT and (phonon energy/kT)^2/12
assert np.max(abs(ratios[T_room] - 1)) < 0.02
assert np.max(abs(ratios[T_cold] - 1)) < 0.10
assert np.max(abs(ratios[T_room] - 1)) < np.max(abs(ratios[T_cold] - 1))


def deformation_rate(kT):
    return mass * D1**2 * kT / (rho * cL**2)


deformation_check = golden_rate(
    kT_room, kT_room, [(cL, lambda a: D1 + 0 * a)]) / deformation_rate(kT_room)
assert abs(deformation_check - 1) < 0.02

# ---------- angular Boltzmann equation as a matrix problem ----------
n_angle = 120
theta = 2 * np.pi * np.arange(n_angle) / n_angle
dx = np.cos(theta)[None, :] - np.cos(theta)[:, None]
dy = np.sin(theta)[None, :] - np.sin(theta)[:, None]
q_over_k = np.hypot(dx, dy)
q_angle = np.arctan2(dy, dx)
off_diagonal = 1 - np.eye(n_angle)
base_kernel = (np.cos(3 * q_angle)**2 / cL**2
               + np.sin(3 * q_angle)**2 / cT**2) * off_diagonal


def response(kT, reduction):
    """Solve for the shifted distribution; return tau_xx and tau_xy."""
    kernel = mass * D**2 * kT / rho * base_kernel * reduction / n_angle
    collision = np.diag(kernel.sum(axis=1)) - kernel
    unit = closed_rate(kT)
    f = np.linalg.solve(collision / unit + 1.0 / n_angle, np.cos(theta)) / unit
    return 2 * np.mean(np.cos(theta) * f), 2 * np.mean(np.sin(theta) * f)


tau_xx, tau_xy = response(kT_cold, 1.0)
assert abs(tau_xx * closed_rate(kT_cold) - 1) < 1e-8
assert abs(tau_xy * closed_rate(kT_cold)) < 1e-8


def corrected_mobility(kT, polarizability_length, density):
    """Thermal average with sheet polarization and Debye screening."""
    q_screen = 2 * np.pi * density / (kappa * kT)
    nodes, weights = np.polynomial.laguerre.laggauss(40)
    mean_tau = 0.0
    for x, w in zip(nodes, weights):
        q = np.sqrt(2 * mass * x * kT) * q_over_k + np.eye(n_angle)
        factor = 1 / (1 + polarizability_length * q / kappa + q_screen / q)
        mean_tau += w * x * response(kT, factor**2)[0]
    return mobility_cm2(1 / mean_tau)


ideal_cold = mobility_cm2(closed_rate(kT_cold))
ideal_room = mobility_cm2(closed_rate(kT_room))
assert abs(corrected_mobility(kT_cold, 0.0, 0.0) / ideal_cold - 1) < 1e-6
polar_cold = corrected_mobility(kT_cold, r0, 0.0)
polar_room = corrected_mobility(kT_room, r0, 0.0)
assert polar_cold > ideal_cold and polar_room / ideal_room > polar_cold / ideal_cold

# ---------- temperature scales of two corrections, not accuracy limits ----------
T_low = 8 * mass * cL**2 * hartree_J / sc.k


def T_high(k_env):
    return k_env**2 / (8 * mass * r0**2) * hartree_J / sc.k


# ---------- output ----------
print(f"band mass: {mass:.2f} electron masses")
print(f"piezoelectric constant e11: {e11_SI:.2e} C/m = {e11:.4f} a.u.")
print(f"mass per area: {rho_SI:.2e} kg/m^2")
print(f"sound speeds LA, TA: {cL_SI:.0f}, {cT_SI:.0f} m/s")
print(f"surroundings kappa: {kappa:.1f}; r0: {r0_nm:.1f} nm")
print(f"lattice test, largest error / full scale: {lattice_error:.1e}")
print(f"lattice test, potential ratio on doubling q: "
      f"{min(lattice_ratio):.4f} to {max(lattice_ratio):.4f}")
print(f"coupling energy D: {D * hartree_eV:.3f} eV")
for T, kT, k in ((T_cold, kT_cold, k_cold), (T_room, kT_room, k_room)):
    print(f"T = {T:.0f} K: kT = {kT * hartree_eV * 1e3:.3f} meV, "
          f"thermal k = {k * nm:.3f} nm^-1")
    print(f"  LA energy at q = 2*k: {2*cL*k*hartree_eV*1e3:.3f} meV")
    print(f"  r0*k/kappa: {r0 * k / kappa:.3f}")
    print(f"  ideal rate: {closed_rate(kT) / t_au:.3e} s^-1, "
          f"tau: {t_au / closed_rate(kT) * 1e12:.4f} ps")
    print(f"  ideal mobility: {mobility_cm2(closed_rate(kT)):.1f} cm2/Vs")
    for x, r in zip(multiples, ratios[T]):
        print(f"  full golden rule / ideal rate at E = {x:.1f} kT: {r:.4f}")
    print(f"  deformation-potential mobility: "
          f"{mobility_cm2(deformation_rate(kT)):.1f} cm2/Vs")
    print(f"  optical phonon occupation: "
          f"{1 / np.expm1(optical_meV / 1e3 / hartree_eV / kT):.2e}")
print(f"deformation potential: {D1_eV:.1f} eV; "
      f"optical phonon: {optical_meV:.0f} meV")
print(f"mobility with sheet polarizability, 30 K: {polar_cold:.1f} cm2/Vs")
print(f"mobility with sheet polarizability, 300 K: {polar_room:.1f} cm2/Vs")
print(f"ratios to ideal, 30 K and 300 K: {polar_cold / ideal_cold:.3f}, "
      f"{polar_room / ideal_room:.3f}")
Nc = state_degeneracy * mass * kT_cold / (2 * np.pi)
for n_cm2 in (1e9, 1e10, 1e11):
    n = n_cm2 * per_cm2
    q_s = 2 * np.pi * n / (kappa * kT_cold)
    mu = corrected_mobility(kT_cold, r0, n)
    print(f"30 K, n = {n_cm2:.0e} cm^-2: q_screen = {q_s * nm:.4f} nm^-1, "
          f"n/Nc = {n / Nc:.4f}")
    print(f"  mobility with polarizability and Debye-limit screening: {mu:.1f} cm2/Vs")
print(f"layer thickness: {thickness_nm:.2f} nm; potential shift at "
      f"thermal k, 30 K, charge at mid-plane: {100 * thickness_shift:.2f} %")
print(f"lower temperature scale (2*cL*k = kT): {T_low:.1f} K")
print(f"upper scale (2*r0*k = kappa), kappa = {kappa:.0f}: "
      f"{T_high(kappa):.1f} K")
print(f"upper scale, suspended sheet kappa = 1: {T_high(1.0):.1f} K")
print("no test failed")
```

Running it gives:

```
band mass: 0.50 electron masses
piezoelectric constant e11: 3.00e-10 C/m = 0.0991 a.u.
mass per area: 3.00e-06 kg/m^2
sound speeds LA, TA: 6500, 4000 m/s
surroundings kappa: 5.0; r0: 4.0 nm
lattice test, largest error / full scale: 5.7e-04
lattice test, potential ratio on doubling q: 2.0000 to 2.0000
coupling energy D: 3.388 eV
T = 30 K: kT = 2.585 meV, thermal k = 0.184 nm^-1
  LA energy at q = 2*k: 1.576 meV
  r0*k/kappa: 0.147
  ideal rate: 6.808e+11 s^-1, tau: 1.4689 ps
  ideal mobility: 5167.2 cm2/Vs
  full golden rule / ideal rate at E = 0.5 kT: 0.9782
  full golden rule / ideal rate at E = 1.0 kT: 0.9828
  full golden rule / ideal rate at E = 2.0 kT: 0.9914
  full golden rule / ideal rate at E = 4.0 kT: 1.0083
  deformation-potential mobility: 11997.8 cm2/Vs
  optical phonon occupation: 3.98e-09
T = 300 K: kT = 25.852 meV, thermal k = 0.582 nm^-1
  LA energy at q = 2*k: 4.984 meV
  r0*k/kappa: 0.466
  ideal rate: 6.808e+12 s^-1, tau: 0.1469 ps
  ideal mobility: 516.7 cm2/Vs
  full golden rule / ideal rate at E = 0.5 kT: 0.9978
  full golden rule / ideal rate at E = 1.0 kT: 0.9983
  full golden rule / ideal rate at E = 2.0 kT: 0.9991
  full golden rule / ideal rate at E = 4.0 kT: 1.0008
  deformation-potential mobility: 1199.8 cm2/Vs
  optical phonon occupation: 1.69e-01
deformation potential: 3.0 eV; optical phonon: 50 meV
mobility with sheet polarizability, 30 K: 9160.3 cm2/Vs
mobility with sheet polarizability, 300 K: 2145.3 cm2/Vs
ratios to ideal, 30 K and 300 K: 1.773, 4.152
30 K, n = 1e+09 cm^-2: q_screen = 0.0070 nm^-1, n/Nc = 0.0009
  mobility with polarizability and Debye-limit screening: 9462.7 cm2/Vs
30 K, n = 1e+10 cm^-2: q_screen = 0.0700 nm^-1, n/Nc = 0.0093
  mobility with polarizability and Debye-limit screening: 12320.2 cm2/Vs
30 K, n = 1e+11 cm^-2: q_screen = 0.7000 nm^-1, n/Nc = 0.0926
  mobility with polarizability and Debye-limit screening: 61954.7 cm2/Vs
layer thickness: 0.65 nm; potential shift at thermal k, 30 K, charge at mid-plane: 0.78 %
lower temperature scale (2*cL*k = kT): 11.2 K
upper scale (2*r0*k = kappa), kappa = 5: 345.4 K
upper scale, suspended sheet kappa = 1: 13.8 K
no test failed
```
